\section*{Partial CuPt ordering and the quadratic reduction of the band gap}

\section{A shift smaller than the coupling}

Take Ga$_{0.5}$In$_{0.5}$P in which successive (111) cation planes hold 62.5\% and 37.5\% gallium instead of 50\% each. In the model below, this weak order couples two conduction states with a matrix element of 100 meV, yet the leading estimate lowers the conduction edge by only about 33 meV. By itself this fall would take the gap from 1.900 to 1.867 eV and the emission from about 653 to 664 nm. If the composition contrast is doubled, the same estimate gives 133 meV, four times as much. Why is the shift smaller than the coupling, why does it grow as the square of the order, and how far can the square law be trusted?

\section{The order parameter and its Fourier component}

Let the cation sublattice of A$_x$B$_{1-x}$C be face-centred cubic with cube edge $a$. Number the planes normal to one chosen $[111]$ direction by $n$. Partial CuPt order means that the probability of finding A on cation site $\mathbf R$ is
\begin{equation}
c_{\mathbf R}=x+\frac{\eta}{2}(-1)^{n(\mathbf R)},\qquad 0\le\eta\le 2\min(x,1-x).
\label{occ}
\end{equation}
The upper limit keeps both probabilities between 0 and 1. With $x=0.5$ and $\eta=0.25$ the planes have $0.5\pm0.125$, the fractions quoted above.

A site is $\mathbf R=(a/2)(m_1,m_2,m_3)$ with integers of even sum, and $n=(m_1+m_2+m_3)/2$. For $\mathbf Q=(\pi/a)(1,1,1)$,
\begin{equation}
\mathbf Q\cdot\mathbf R=\frac{\pi}{2}(m_1+m_2+m_3)=\pi n,
\qquad (-1)^n=e^{i\mathbf Q\cdot\mathbf R}.
\end{equation}
The order is thus a single wave at $\mathbf Q$, which is the L point along the ordering direction. Another L point, such as $(\pi/a)(-1,1,1)$, differs from $\mathbf Q$ by $(2\pi/a)(-1,0,0)$. This is not a reciprocal vector of the fcc lattice, so the average order has no component there. A random crystal of $48^3$ sites drawn from (\ref{occ}) gave 0.1269 at $\mathbf Q$, against the expected $\eta/2=0.1250$, and at most 0.0020 in magnitude at the other three L points. The sampling noise is about $0.5/48^{3/2}=0.0015$.

Since $2\mathbf Q=(2\pi/a)(1,1,1)$ is a reciprocal vector, the ordered crystal has a doubled cell in which $\Gamma$ and this L point share one wavevector. This is folding. Folding alone relabels states; a potential at $\mathbf Q$ is needed to mix them.

\section{Why the coupling is linear in the order}

Let $w(\mathbf r)$ be the potential of an A atom minus that of a B atom. We assume that the averaged potential is linear in the occupations, at fixed $x$ and fixed macroscopic strain. Then order adds
\begin{equation}
\eta W(\mathbf r)=\frac{\eta}{2}\sum_{\mathbf R}(-1)^{n(\mathbf R)}w(\mathbf r-\mathbf R).
\end{equation}
Write the Bloch states of the average crystal with $N$ cells as $\psi=\phi/\sqrt N$, where $\phi$ is normalised to one in a primitive cell. The element between $\Gamma$ and L is
\begin{equation}
\langle L|\eta W|\Gamma\rangle=\frac{\eta}{2N}\sum_{\mathbf R}(-1)^n\!\int\!\phi_L^*(\mathbf r)\,w(\mathbf r-\mathbf R)\,\phi_\Gamma(\mathbf r)\,d^3r .
\end{equation}
Replace $\mathbf r$ by $\mathbf r+\mathbf R$ in each integral. Bloch's theorem gives $\phi_\Gamma(\mathbf r+\mathbf R)=\phi_\Gamma(\mathbf r)$ and $\phi_L^*(\mathbf r+\mathbf R)=(-1)^n\phi_L^*(\mathbf r)$. The two signs multiply to one, all $N$ terms are equal, and
\begin{equation}
\langle L|\eta W|\Gamma\rangle=\eta V_1,\qquad
V_1=\frac12\int\phi_L^*\,w\,\phi_\Gamma\,d^3r .
\label{V1}
\end{equation}
The integral runs over all space. The factor $\tfrac12$ arises because at $\eta=1$ the occupations differ from their mean by $\pm\tfrac12$. Our rough value $V_1=0.40$ eV gives $\eta V_1=0.25\times0.40=0.100$ eV.

\section{Why the energy starts at second order}

A lattice translation by one (111) plane exchanges rich and poor planes, which is the change $\eta\to-\eta$. A translation cannot alter the spectrum, so the set of levels is even in $\eta$. For a nondegenerate edge the linear term must vanish. The matrix element says the same: $W$ carries wavevector $\mathbf Q$, so $\langle\Gamma|W|\Gamma\rangle=0$.

Let $E_c$ be the energy of the $\Gamma$ conduction state, let $E_n$ be the levels at L, and let $V_n=\langle n,L|W|\Gamma\rangle$. Try
\begin{equation}
|\psi\rangle=|\Gamma\rangle+\eta\sum_n a_n|n,L\rangle+O(\eta^2).
\end{equation}
Project $(H_0+\eta W)|\psi\rangle=E|\psi\rangle$ on $\langle n,L|$ and keep terms linear in $\eta$:
\begin{equation}
E_na_n+V_n=E_ca_n\quad\Rightarrow\quad a_n=-\frac{V_n}{E_n-E_c}.
\end{equation}
Now project on $\langle\Gamma|$. The $O(\eta^2)$ part of the state contributes nothing at this order, since it can be chosen orthogonal to $|\Gamma\rangle$ and $W$ supplies another factor $\eta$. Hence
\begin{equation}
\delta E_c=\eta\sum_nV_n^*\,\eta a_n=-\eta^2\sum_n\frac{|V_n|^2}{E_n-E_c}.
\label{many}
\end{equation}
One factor $\eta$ mixes L into the state and the other lets the mixture act back on the energy. Each folded state above the edge pushes it down; each one below pushes it up. Near degeneracy with an L state invalidates the expansion.

The signs matter, as a one-dimensional crystal shows. Use the energy unit $\hbar^2\pi^2/(2ma^2)$, with $a$ now the plane spacing and $m$ the particle mass. Let the host potential have Fourier coefficients $0.6e^{0.6i}$ at $2\pi/a$ and $0.5$ at $4\pi/a$, with their complex conjugates at the opposite wavevectors. Let $w$ be a Gaussian of height 1.5 and standard deviation $0.2a$. For the second level at $\Gamma$, the folded states below contribute $+0.0194\eta^2$ and those above $-0.0155\eta^2$. Direct diagonalization at $\eta=0.02$ gives a coefficient of $+0.0039$, equal to their sum: this level rises. A downward shift therefore needs more than folding. The states above must outweigh those below.

\section{One nearby L state}

Suppose one L conduction state lies close above $\Gamma$, at $\Delta=E_L-E_\Gamma>0$, and dominates (\ref{many}). Then
\begin{equation}
\delta E_c\simeq-\frac{\eta^2|V_1|^2}{\Delta}.
\label{square}
\end{equation}
With $\Delta=0.30$ eV,
\begin{equation}
\delta E_c=-\frac{(0.100\ \mathrm{eV})^2}{0.30\ \mathrm{eV}}=-33.3\ \mathrm{meV}.
\end{equation}
The shift is the coupling multiplied by $u=\eta|V_1|/\Delta=0.333$, which explains why it is smaller than 100 meV.

For these two states alone the energy follows without expansion. Measured from $E_\Gamma$,
\begin{equation}
\det\begin{pmatrix}-E&\eta V_1^*\\ \eta V_1&\Delta-E\end{pmatrix}
=E^2-\Delta E-\eta^2|V_1|^2=0 .
\end{equation}
The lower root is
\begin{equation}
E_-=\frac{\Delta}{2}(1-s),\qquad s=\sqrt{1+4u^2}.
\label{two}
\end{equation}
Since $s=1+2u^2-2u^4+\cdots$, we have $E_-=-\Delta u^2+\Delta u^4-\cdots$. The quartic term is $+3.7$ meV in the example, and the full root is $-30.3$ meV. The weight of L in the lower state is $(1-1/s)/2=8.4\%$, against $u^2=11\%$ at leading order.

To find where the square law fails, multiply and divide (\ref{two}) by $1+s$:
\begin{equation}
E_-=-\frac{\Delta}{2}\frac{s^2-1}{1+s}=-\frac{2\Delta u^2}{1+s},
\qquad \frac{-\Delta u^2}{E_-}=\frac{1+s}{2}.
\end{equation}
An overestimate of 10\%, relative to the two-level result, means $s=1.2$, hence $u^2=0.11$ and $\eta=0.249$. The example sits at this limit. At larger order the two results separate:
\begin{center}
\begin{tabular}{ccc}
$\eta$ & square law (meV) & two levels (meV)\\
0.10 & $-5.3$ & $-5.2$\\
0.25 & $-33.3$ & $-30.3$\\
0.50 & $-133$ & $-100$\\
1.00 & $-533$ & $-277$
\end{tabular}
\end{center}
When $u\gg1$, (\ref{two}) tends to $-\eta|V_1|+\Delta/2$, so the dependence becomes linear. If $\Delta=0$ it is linear from the start: the levels are $\pm\eta|V_1|$. Their set is still even in $\eta$, but degeneracy has removed the reason for a quadratic lower edge.

\section{The random alloy is not the average crystal}

So far the reference has been a crystal with the average potential on every site. A random alloy also scatters electrons, and ordering removes part of that scattering. This changes the coefficient of $\eta^2$.

Consider one band with one orbital per cation site and an A--B site-energy difference $\delta$. Equation (\ref{V1}) then gives $V_1=\delta/2$. Let $o_{\mathbf R}$ be 1 for A and 0 for B, and write $o_{\mathbf R}=c_{\mathbf R}+f_{\mathbf R}$. If sites are independent apart from (\ref{occ}), the variance of $f_{\mathbf R}$ is
\begin{equation}
c_{\mathbf R}(1-c_{\mathbf R})=x(1-x)\pm\frac{\eta}{2}(1-2x)-\frac{\eta^2}{4}.
\end{equation}
The middle term cancels between the two kinds of plane. The potential that scatters $\Gamma$ to $\mathbf k$ is $V_{\mathbf k}=(\delta/N)\sum_{\mathbf R}o_{\mathbf R}e^{-i\mathbf k\cdot\mathbf R}$. For $\mathbf k\ne0$ its mean square is
\begin{equation}
\langle|V_{\mathbf k}|^2\rangle=\frac{\delta^2\eta^2}{4}\delta_{\mathbf k,\mathbf Q}
+\frac{\delta^2}{N}\left[x(1-x)-\frac{\eta^2}{4}\right].
\end{equation}
The first part comes from the mean order. The second has a factor $1/N$ because $N$ independent variances are added and divided by $N^2$. Insert this in the second-order sum and define
\begin{equation}
G=\frac1N\sum_{\mathbf k\ne0}\frac{1}{E_{\mathbf k}-E_\Gamma}.
\end{equation}
Subtracting the value at $\eta=0$, with $x$ fixed, and using $\delta^2/4=V_1^2$ gives
\begin{equation}
\delta E_c-\delta E_c^{\rm random}=-\eta^2V_1^2\left(\frac1\Delta-G\right).
\label{dis}
\end{equation}
The square law survives, with a smaller coefficient. In this one-band model the edge falls below that of the random alloy only if $G\Delta<1$: L must lie lower than a typical state of the band, in the sense of this harmonic average.

For numbers, choose a model band with minima at both points. With $c_i=\cos(k_ia/2)$, let
\begin{equation}
E_{\mathbf k}=\Delta+A\sum_ic_i^2-B\Bigl(\sum_{i<j}c_ic_j\Bigr)^3,
\end{equation}
where $A=0.8$ eV and $B=0.1$ eV. At L all $c_i=0$ and $E=\Delta$; at $\Gamma$ all $c_i=1$ and $E=0.3+2.4-2.7=0$ eV. This is not a computed band of GaInP. It gives $G=0.833$ eV$^{-1}$, against $1/\Delta=3.333$ eV$^{-1}$. The lost scattering raises the edge by $(0.100)^2\times0.833$ eV $=8.3$ meV, and the net shift becomes $-25.0$ meV.

Equation (\ref{dis}) was tested on 400 random cells of 216 sites, with $\delta=30$ meV and $\eta=0.60$. The composition fluctuation of each finite cell was removed as a uniform energy. The mean shift was $-205.2\pm1.8$ $\mu$eV (one standard error). Evaluated on the same finite set of wavevectors, (\ref{dis}) gives $-204.6$ $\mu$eV. The order wave alone would give $-270.0$ $\mu$eV, which the sampling rejects.

At the example's full strength, $\delta=0.80$ eV and $\eta=0.25$, the sampled shift is $-17.4\pm0.5$ meV, whereas the same-cell formula gives $-25.3$ meV. The formula is thus too large in magnitude by nearly half of the sampled value. Without disorder, two-level saturation would supply about 3 of the 8 meV. The rest probably comes from higher orders in the disorder: even at $\eta=0$ the second-order disorder shift is $V_1^2G=0.16\times0.833=0.13$ eV in magnitude, which is not small beside $\Delta$. A coherent-potential treatment of the infinite crystal, which sums repeated scattering at each site, supports this. It gives $-17.3$ meV at $\eta=0.25$. At $\eta=0.05$, where two-level saturation is negligible, its coefficient of $\eta^2$ is 0.30 eV in magnitude, against 0.40 eV from (\ref{dis}). At $\eta=0.50$ it gives $-57$ meV, 3.3 times the value at $\eta=0.25$. The sampled shift depends on cell size: $-13.4\pm1.1$ meV for 64 sites and $-17.2\pm0.2$ meV for 1728 sites.

\section{The valence edge}

The gap also depends on the top of the valence band, which at $\Gamma$ is built from three $p$-like orbitals. Coupling to folded L valence states again has no first-order term. At second order it separates the orbital along the ordering axis $z$ from the in-plane pair by $D=D_1\eta^2$. If the mean orbital energy is fixed, the Hamiltonian is
\begin{equation}
H_v=\frac{2\Delta_{\rm so}}{3}\,\mathbf L\cdot\mathbf S+D\left(L_z^2-\frac23\right),
\end{equation}
with $\mathbf L$ and $\mathbf S$ in units of $\hbar$ and $\Delta_{\rm so}$ the spin--orbit splitting. The state $|L_z=1,\uparrow\rangle$ has $\mathbf L\cdot\mathbf S=\tfrac12$ and energy $(\Delta_{\rm so}+D)/3$. It and its time-reversed partner form the top level when $D>0$, and order raises them by $D/3$.

In the basis $|1,\downarrow\rangle$, $|0,\uparrow\rangle$ the remaining block is
\begin{equation}
\begin{pmatrix}(D-\Delta_{\rm so})/3&\sqrt2\,\Delta_{\rm so}/3\\
\sqrt2\,\Delta_{\rm so}/3&-2D/3\end{pmatrix}.
\end{equation}
Its trace is $-(\Delta_{\rm so}+D)/3$. The squared difference of its eigenvalues is
\begin{equation}
\left(D-\frac{\Delta_{\rm so}}3\right)^2+\frac{8\Delta_{\rm so}^2}{9}
=(\Delta_{\rm so}+D)^2-\frac83\Delta_{\rm so}D .
\end{equation}
Subtracting the upper eigenvalue from the top level gives the splitting
\begin{equation}
E_{12}=\frac{\Delta_{\rm so}+D}{2}-\frac12\sqrt{(\Delta_{\rm so}+D)^2-\frac83\Delta_{\rm so}D}.
\end{equation}
For $D\ll\Delta_{\rm so}$ this tends to $2D/3$, also quadratic in $\eta$.

With rough values $D_1=0.20$ eV and $\Delta_{\rm so}=0.10$ eV, $D=0.20\times0.0625$ eV $=12.5$ meV and $E_{12}=8.0$ meV. The edge rises by 4.2 meV if the mean energy is fixed. If instead folded states below push up the in-plane pair and leave the $z$ orbital in place, $DL_z^2$ replaces the second term of $H_v$ and the rise is 12.5 meV. These are two cases, not bounds.

\section{The gap and its error budget}

Adding the leading terms, the gap relative to the random alloy is
\begin{equation}
E_g(\eta)=E_g(0)-\eta^2\left[V_1^2\left(\frac1\Delta-G\right)+\gamma D_1\right]+O(\eta^4),
\end{equation}
with $\gamma=\tfrac13$ or 1 in the two valence cases. This holds in the one-band model for the conduction edge, to second order in the alloy potential. Scattering lost at the valence edge, other folded bands and a response of the potential quadratic in $\eta$ are left out; as long as no folded state is degenerate with either edge, they would alter the bracket, but not the leading power of $\eta$.

A rough sum for the example takes the two-level shift, subtracts the lost scattering and adds the valence rise:
\begin{equation}
30.3-8.3+(4.2\ \text{or}\ 12.5)=26\ \text{or}\ 34\ \mathrm{meV}.
\end{equation}
The opening value of 33 meV lies between these two results because the terms it omits have opposite signs and partly cancel, which is an accident of the chosen numbers. Using the full-strength sampled shift instead gives $17.4+(4.2\ \text{or}\ 12.5)$, or about 22 or 30 meV in the two cases.

\section{Beside real GaInP layers}

Ga$_{0.5}$In$_{0.5}$P grown on GaAs by metal-organic vapour-phase epitaxy can order in this way, and strongly ordered layers show gap reductions of roughly 0.1 eV. Our $\eta=0.25$ represents weak order; the values of $\Delta$ and $V_1$ are rough, and the shift depends strongly on both. In the square law a small relative error in $V_1$ counts twice, and one in $\Delta$ once. At $\Delta=0.20$ eV, with $V_1$ and $\eta$ held fixed, (\ref{two}) gives $-41$ instead of $-30$ meV. The separation in the real alloy is uncertain and may be smaller still. At $\Delta=0.12$ eV, $u=0.83$ and (\ref{two}) gives $-57$ meV against $-83$ meV from the square law, which then no longer applies at this coupling. Real layers also break the assumption of one uniform domain at known composition. With a rough slope of 1.4 eV per unit gallium fraction for an unstrained alloy, a 1\% absolute composition error moves the gap by 14 meV, about half the ordering effect. In a layer strained to match GaAs the change is smaller, because the strain offsets part of it. Near room temperature a 10 K rise lowers the gap by about 4 meV; at low temperature the change is much smaller. Confinement between hard walls 50 nm apart, with electron mass $0.09m_e$, adds 1.7 meV per confined direction, or 5.0 meV for a cubic domain. An order parameter inferred from the emission wavelength therefore needs an independent composition measurement and a comparison at equal temperature. The numerical output lists the main input values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Input: mean Ga fraction x = 0.50; order eta = 0.25
Input: random-alloy gap = 1.90 eV
Input: Delta = 0.30 eV; V1 = 0.40 eV
Input: D at eta=1 = 0.20 eV; spin-orbit = 0.10 eV
Ga fractions of planes = 0.625, 0.375
Fourier part at ordered L: sampled 0.1269, expected 0.1250
Largest part at other L points = 0.0020
Coupling eta*V1 = 0.100 eV; ratio to Delta = 0.333
Second-order conduction shift = -33.33 meV
Two-level conduction shift = -30.28 meV
Quartic term = 3.70 meV
L weight in lower two-level state = 0.0840
Gap with second-order shift only = 1.8667 eV
Wavelength: random 652.5 nm, ordered 664.2 nm
Second order overestimates by 10% at eta = 0.249
eta 0.10: second -5.33 meV, two-level -5.24 meV
eta 0.25: second -33.33 meV, two-level -30.28 meV
eta 0.50: second -133.33 meV, two-level -100.00 meV
eta 1.00: second -533.33 meV, two-level -277.20 meV
1D test, level 2 coefficient = 0.0039 kinetic units
1D test: folded states below +0.0194, above -0.0155
Zone average G = 0.833 1/eV; 1/Delta = 3.333 1/eV
Lost random scattering raises edge by 8.33 meV
Net second-order one-band shift = -25.00 meV
Random test: 400 cells of 216 sites
Weak test: A-B difference 30 meV, eta 0.60
Weak sampled shift = -205.2 +- 1.8 ueV
Weak formula = -204.6 ueV; coherent part alone = -270.0 ueV
Full-strength A-B site difference = 0.80 eV
Full-strength sampled shift = -17.42 +- 0.48 meV
Same-cell second-order formula = -25.26 meV
Valence crystal field D = 12.50 meV
Valence edge rise: fixed centre 4.17 meV, pair pushed 12.50 meV
Top valence splitting = 7.97 meV
Rough combined gap reduction = 26.1 to 34.4 meV
Rough composition slope = 1.4 eV per unit fraction
Effect of 1% composition error = 14.0 meV
Rough gap temperature slope = -0.4 meV/K
Gap change for +10 K = -4.0 meV
Thermal energy at 300 K = 25.85 meV
Box confinement: 50 nm, mass 0.09 m_e, 1.67 meV
\end{verbatim}
